**Band offsets from an electron threshold and an oxide gap**

The program evaluates the conduction offset \(\Phi-g\) and the valence offset \(G-\Phi\), where \(\Phi\) is the zero-field threshold from silicon's valence edge to the oxide's conduction edge, \(G\) is the oxide's free-carrier gap and \(g\) is silicon's gap. For 3.10, 5.60 and 1.12 eV it prints offsets of 1.98 and 2.50 eV. It generates yield and absorption spectra for a separate junction with known edges, analyses them by extrapolation, and asserts that both offsets are recovered within 0.02 eV. It also asserts that a straight line in the square root of the field overestimates the threshold by more than 0.05 eV when voltage drops in silicon and an interlayer, both taken as proportional to the field, are added to the image-force lowering; the printed values give an excess of 0.099 eV. This simple sum counts part of the applied field's drop twice and neglects screening by mobile charge in silicon, and both make the excess too large. The fit that recovers the offsets contains the same powers of the field as the simulated shifts, so its accuracy here doesn't carry over directly to a real stack. Further assertions compare the image-force lowering with numerical maximization, the voltage drops with a discrete electrostatic solution, and the tunnelling depth for a sharp triangular barrier with quadrature of the semiclassical exponent. The exciton binding energy with optical screening is compared with diagonalization of the radial equation, and the error formulas with random sampling. The material parameters are rough typical values for hafnium dioxide on silicon, so the printed field and exciton shifts are estimates of size.

## Program and output

```python
# Result under test: band offsets of an oxide on silicon from spectroscopy,
#   conduction offset = threshold - silicon gap
#   valence offset    = oxide gap - threshold
# threshold: zero-field energy from silicon's valence edge to the oxide's
# conduction edge. Energies in eV, lengths in nm, fields in V/nm internally
# (1 MV/cm = 0.1 V/nm). Material parameters are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
RYDBERG = sc.value("Rydberg constant times hc in eV")


def offsets(threshold, oxide_gap, silicon_gap):
    return threshold - silicon_gap, oxide_gap - threshold


# Inputs of the example
threshold, oxide_gap, silicon_gap = 3.1, 5.6, 1.12
eps_optical, eps_static, eps_si, eps_inter = 4.0, 20.0, 11.7, 3.9
escape_depth, interlayer, oxide_thickness = 1.0, 0.5, 10.0
tunnel_mass, reduced_mass = 0.2, 0.2
field = 0.05
gap_slope, warming = -0.00027, 100.0
sigma_threshold, sigma_gap = 0.1, 0.1

cbo, vbo = offsets(threshold, oxide_gap, silicon_gap)
assert abs(cbo - 1.98) < 0.005 and abs(vbo - 2.5) < 0.005
wrong_cbo = threshold
wrong_vbo = oxide_gap - silicon_gap - wrong_cbo

# Known edges of a separate test junction, used to generate spectra
ev_si, ec_si, ec_ox, ev_ox = -5.17, -4.05, -2.30, -8.20
nodes, weights = np.polynomial.legendre.leggauss(60)


def emission_yield(photon, barrier_top):
    """Linear internal distribution times the full escape-cone fraction."""
    excess = photon - (barrier_top - ev_si)
    if excess <= 0:
        return 0.0
    above = 0.5 * excess * (nodes + 1)
    height = barrier_top - ec_si
    cone = 0.5 * (1 - np.sqrt(height / (height + above)))
    return 0.5 * excess * np.sum(weights * (excess - above) * cone)


def apparent_threshold(barrier_top):
    photons = np.arange(2.0, 4.0, 0.005)
    signal = np.array([emission_yield(p, barrier_top) for p in photons])
    window = (signal > 3e-5) & (signal < 2e-3)
    slope, intercept = np.polyfit(photons[window],
                                  np.cbrt(signal[window]), 1)
    return -intercept / slope


def image_lowering_numeric(f):
    found = minimize_scalar(
        lambda x: COULOMB / (4 * eps_optical * x) + f * x,
        bounds=(0.05, 60.0), method="bounded", options={"xatol": 1e-8})
    return found.fun, found.x


# Cubic law close to threshold
true_threshold = ec_ox - ev_si
exponent = np.log2(emission_yield(true_threshold + 0.02, ec_ox)
                   / emission_yield(true_threshold + 0.01, ec_ox))
assert abs(exponent - 3) < 0.02

# Image-force lowering: closed form against numerical maximum
image_shift = np.sqrt(COULOMB * field / eps_optical)
image_position = np.sqrt(COULOMB / (4 * eps_optical * field))
numeric_shift, numeric_position = image_lowering_numeric(field)
assert abs(image_shift - numeric_shift) < 1e-6
assert abs(image_position - numeric_position) < 1e-3

# Potential drops: closed form against a discrete solution of the stack
bending = eps_static / eps_si * field * escape_depth
inter_drop = eps_static / eps_inter * field * interlayer
cell = 0.05
n_si, n_in, n_ox = [int(round(t / cell)) for t in
                    (escape_depth, interlayer, oxide_thickness)]
link = np.concatenate([np.full(n_si, eps_si), np.full(n_in, eps_inter),
                       np.full(n_ox, eps_static)])
matrix = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
          - np.diag(link[1:-1], -1))
source = np.zeros(len(link) - 1)
source[-1] = link[-1]                                  # 1 V on the far side
potential = np.concatenate([[0.0], np.linalg.solve(matrix, source), [1.0]])
scale = field * oxide_thickness / (1.0 - potential[n_si + n_in])
assert abs(potential[n_si] * scale - bending) < 1e-8
assert abs((potential[n_si + n_in] - potential[n_si]) * scale
           - inter_drop) < 1e-8

# Thresholds read from generated spectra, then extrapolated to zero field
fields = np.array([0.01, 0.02, 0.03, 0.04, 0.05])
linear_length = (bending + inter_drop) / field
image_only = [apparent_threshold(ec_ox - image_lowering_numeric(f)[0])
              for f in fields]
with_drops = [apparent_threshold(ec_ox - image_lowering_numeric(f)[0]
                                 - linear_length * f) for f in fields]
root_field = np.sqrt(fields)
line_image = np.polyfit(root_field, image_only, 1)[-1]
line_drops = np.polyfit(root_field, with_drops, 1)[-1]
curve_drops = np.polyfit(root_field, with_drops, 2)[-1]
assert abs(line_image - true_threshold) < 0.015
assert line_drops - true_threshold > 0.05
assert abs(curve_drops - true_threshold) < 0.02

# Oxide gap read from a generated absorption edge
photons = np.arange(5.5, 6.8, 0.01)
absorption = []
for photon in photons:
    excess = max(photon - (ec_ox - ev_ox), 0.0)
    part = 0.5 * excess * (nodes + 1)
    absorption.append(0.5 * excess * np.sum(
        weights * np.sqrt(part) * np.sqrt(excess - part)))
absorption = np.array(absorption)
use = absorption > 0.01
slope, intercept = np.polyfit(photons[use], np.sqrt(absorption[use]), 1)
read_gap = -intercept / slope
assert abs(slope**2 - np.pi / 8) < 1e-3
assert abs(read_gap - (ec_ox - ev_ox)) < 1e-3

# End-to-end comparison with the known edges
read_cbo, read_vbo = offsets(curve_drops, read_gap, ec_si - ev_si)
assert abs(read_cbo - (ec_ox - ec_si)) < 0.02
assert abs(read_vbo - (ev_si - ev_ox)) < 0.02

# Depth below a triangular barrier top where WKB transmission is 1/e
tunnel_depth = (0.75 * field * np.sqrt(KINETIC / tunnel_mass))**(2 / 3)
action = quad(lambda x: 2 * np.sqrt(max(tunnel_depth - field * x, 0.0)
                                    * tunnel_mass / KINETIC),
              0, tunnel_depth / field)[0]
assert abs(action - 1) < 1e-5

# Hydrogenic exciton binding against the radial equation
exciton_optical = RYDBERG * reduced_mass / eps_optical**2
exciton_static = RYDBERG * reduced_mass / eps_static**2
step = 0.01
radius = step * np.arange(1, 2001)
hop = KINETIC / reduced_mass / step**2
lowest = eigh_tridiagonal(2 * hop - COULOMB / (eps_optical * radius),
                          np.full(len(radius) - 1, -hop), select="i",
                          select_range=(0, 0), eigvals_only=True)[0]
assert abs(-lowest / exciton_optical - 1) < 1e-3

# Error propagation against random sampling
sigma_cbo = sigma_threshold
sigma_vbo = np.hypot(sigma_threshold, sigma_gap)
correlation = -sigma_threshold / sigma_vbo
random = np.random.default_rng(7)
sample_c, sample_v = offsets(random.normal(threshold, sigma_threshold, 200000),
                             random.normal(oxide_gap, sigma_gap, 200000),
                             silicon_gap)
assert abs(sample_c.std() - sigma_cbo) < 0.002
assert abs(sample_v.std() - sigma_vbo) < 0.002
assert abs(np.corrcoef(sample_c, sample_v)[0, 1] - correlation) < 0.01

gap_change = gap_slope * warming

print(f"Threshold from Si valence edge: {threshold:.2f} eV")
print(f"Oxide gap: {oxide_gap:.2f} eV")
print(f"Silicon gap: {silicon_gap:.2f} eV")
print(f"Conduction offset: {cbo:.2f} eV")
print(f"Valence offset: {vbo:.2f} eV")
print(f"Sum of offsets and Si gap: {cbo + silicon_gap + vbo:.2f} eV")
print(f"Misreading, conduction offset: {wrong_cbo:.2f} eV")
print(f"Misreading, valence offset: {wrong_vbo:.2f} eV")
print(f"Assumed error of threshold: {sigma_threshold:.2f} eV")
print(f"Assumed error of oxide gap: {sigma_gap:.2f} eV")
print(f"Error of conduction offset: {sigma_cbo:.2f} eV")
print(f"Error of valence offset: {sigma_vbo:.2f} eV")
print(f"Correlation of the two errors: {correlation:.2f} (no unit)")
print(f"Test junction, true threshold: {true_threshold:.3f} eV")
print(f"Test, yield exponent near threshold: {exponent:.3f} (no unit)")
print(f"Test field range: {fields[0]*10:.1f} to {fields[-1]*10:.1f} MV/cm")
print(f"Test, image only, line in root F: {line_image:.3f} eV")
print(f"Test, with drops, line in root F: {line_drops:.3f} eV")
print(f"Test, with drops, root F and F terms: {curve_drops:.3f} eV")
print(f"Test, true and read oxide gap: {ec_ox-ev_ox:.3f}, {read_gap:.3f} eV")
print(f"Test, true and read conduction offset: "
      f"{ec_ox-ec_si:.3f}, {read_cbo:.3f} eV")
print(f"Test, true and read valence offset: "
      f"{ev_si-ev_ox:.3f}, {read_vbo:.3f} eV")
print(f"Oxide field for the estimates: {field*10:.2f} MV/cm")
print(f"Oxide permittivity, optical and static: "
      f"{eps_optical:.1f}, {eps_static:.1f} (relative)")
print(f"Permittivity, silicon and interlayer: "
      f"{eps_si:.1f}, {eps_inter:.1f} (relative)")
print(f"Escape depth: {escape_depth:.1f} nm")
print(f"Interlayer thickness: {interlayer:.1f} nm")
print(f"Image-force lowering: {image_shift:.3f} eV")
print(f"Distance of barrier top from silicon: {image_position:.2f} nm")
print(f"Silicon bending over escape depth: {bending:.3f} eV")
print(f"Interlayer potential-energy drop: {inter_drop:.3f} eV")
print(f"Tunnelling mass: {tunnel_mass:.2f} electron masses")
print(f"Depth for 1/e tunnelling, triangular tip: {tunnel_depth:.3f} eV")
print(f"Exciton reduced mass: {reduced_mass:.2f} electron masses")
print(f"Exciton binding, optical screening: {exciton_optical:.3f} eV")
print(f"Exciton binding, static screening: {exciton_static:.3f} eV")
print(f"Silicon gap slope: {gap_slope*1000:.2f} meV/K")
print(f"Silicon gap change on warming by {warming:.0f} K: {gap_change:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Threshold from Si valence edge: 3.10 eV
Oxide gap: 5.60 eV
Silicon gap: 1.12 eV
Conduction offset: 1.98 eV
Valence offset: 2.50 eV
Sum of offsets and Si gap: 5.60 eV
Misreading, conduction offset: 3.10 eV
Misreading, valence offset: 1.38 eV
Assumed error of threshold: 0.10 eV
Assumed error of oxide gap: 0.10 eV
Error of conduction offset: 0.10 eV
Error of valence offset: 0.14 eV
Correlation of the two errors: -0.71 (no unit)
Test junction, true threshold: 2.870 eV
Test, yield exponent near threshold: 2.997 (no unit)
Test field range: 0.1 to 0.5 MV/cm
Test, image only, line in root F: 2.866 eV
Test, with drops, line in root F: 2.969 eV
Test, with drops, root F and F terms: 2.865 eV
Test, true and read oxide gap: 5.900, 5.900 eV
Test, true and read conduction offset: 1.750, 1.745 eV
Test, true and read valence offset: 3.030, 3.035 eV
Oxide field for the estimates: 0.50 MV/cm
Oxide permittivity, optical and static: 4.0, 20.0 (relative)
Permittivity, silicon and interlayer: 11.7, 3.9 (relative)
Escape depth: 1.0 nm
Interlayer thickness: 0.5 nm
Image-force lowering: 0.134 eV
Distance of barrier top from silicon: 1.34 nm
Silicon bending over escape depth: 0.085 eV
Interlayer potential-energy drop: 0.128 eV
Tunnelling mass: 0.20 electron masses
Depth for 1/e tunnelling, triangular tip: 0.064 eV
Exciton reduced mass: 0.20 electron masses
Exciton binding, optical screening: 0.170 eV
Exciton binding, static screening: 0.007 eV
Silicon gap slope: -0.27 meV/K
Silicon gap change on warming by 100 K: -0.027 eV
ALL CHECKS PASSED
```
